# Finite-Volume Schrödinger Equation on Nonuniform Meshes with a Symmetric Tridiagonal Matrix: test program

```python
"""
Result under test: the variable-mass Schroedinger equation
    -(hbar^2/2) (psi'/m)' + V psi = E psi,   psi = 0 at both walls,
integrated over cells of a nonuniform mesh gives K psi = E W psi, with
W = diag(cell widths w). T = W^(-1/2) K W^(-1/2) is symmetric tridiagonal,
its eigenvectors are phi = sqrt(w) psi, and its levels converge as h^2:
    E_h - E ~ sum h^3/12 [V'' u^2 + 4 V' u u' + (V-E)(u u'' + 2 u'^2)].
Symbols: z position (nm), h interval width, w cell width, m mass in units of
the free electron mass, V potential energy (eV), u exact normalised state.
C = hbar^2/(2 m_e) in eV nm^2. All energies are in eV inside the program.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp
from scipy.linalg import eigh_tridiagonal, solve_banded
from scipy.optimize import brentq

C = sc.hbar**2 / (2 * sc.m_e * sc.e) * 1e18
HALF, WALL = 4.0, 16.0                  # half well width, barrier width
M_WELL, M_BAR, V0 = 0.067, 0.092, 0.23  # rough GaAs / AlGaAs values
END = HALF + WALL
edges = np.array([-END, -HALF, HALF, END])
mass = np.array([M_BAR, M_WELL, M_BAR])
band = np.array([V0, 0.0, V0])


def integral(values, z):
    """Integral of a layerwise constant function from the left wall to z."""
    total = np.concatenate([[0.0], np.cumsum(values * np.diff(edges))])
    return np.interp(z, edges, total)


def assemble(z, smooth=0.0, average_inverse_mass=False):
    """Cell widths, diagonal and off-diagonal of K for the interior nodes."""
    h = np.diff(z)
    w = (h[:-1] + h[1:]) / 2
    middle = (z[:-1] + z[1:]) / 2
    g = C / np.diff(integral(mass, z))
    if average_inverse_mass:
        g = C * np.diff(integral(1 / mass, z)) / h**2
    diagonal = g[:-1] + g[1:] + np.diff(integral(band, middle)) + w * smooth
    return w, diagonal, -g[1:-1]


def solve(w, diagonal, off, count=2):
    """Lowest levels and node values psi from the scaled matrix T."""
    energy, phi = eigh_tridiagonal(diagonal / w, off / np.sqrt(w[:-1] * w[1:]),
                                   select='i', select_range=(0, count - 1))
    return energy, phi / np.sqrt(w)[:, None]


def mesh(*relative_widths):
    """Nodes from relative interval widths in each layer; edges are nodes."""
    z = [edges[0]]
    for left, right, r in zip(edges[:-1], edges[1:], relative_widths):
        c = np.cumsum(r)
        z.extend(left + (right - left) * c / c[-1])
    return np.array(z)


def rough(n):
    """Mesh whose neighbouring widths keep unequal ratios at every n."""
    return mesh(*[np.tile([0.5, 1.0, 1.5], n)] * 3)


def matched_level(odd, a=HALF, wall=WALL, gaps=(np.inf, np.inf)):
    """Level from continuity of psi and psi'/m; finite gaps: nonparabolic."""
    def mismatch(E):
        mw = M_WELL * (1 + E / gaps[0])
        mb = M_BAR * (1 - (V0 - E) / gaps[1])
        k, kap = np.sqrt(mw * E / C), np.sqrt(mb * (V0 - E) / C)
        outer = kap / np.tanh(kap * wall) / mb
        if odd:
            return k * np.cos(k * a) / mw + outer * np.sin(k * a)
        return k * np.sin(k * a) / mw - outer * np.cos(k * a)
    turn = C * (np.pi / (2 * HALF))**2 / M_WELL
    low, high = (turn, V0 * (1 - 1e-9)) if odd else (1e-9, turn)
    return brentq(mismatch, low, high, xtol=1e-15, rtol=1e-15)


def exact_wave(E, odd):
    """Normalised analytic state of the flat-band well with hard walls."""
    k, kap = np.sqrt(M_WELL * E / C), np.sqrt(M_BAR * (V0 - E) / C)
    trig = np.sin if odd else np.cos

    def raw(z):
        z = np.asarray(z, dtype=float)
        side = np.sign(z) if odd else 1.0
        tail = np.sinh(kap * (END - np.abs(z))) / np.sinh(kap * WALL)
        return np.where(np.abs(z) <= HALF, trig(k * z),
                        side * trig(k * HALF) * tail)
    norm = 2 * (quad(lambda x: raw(x)**2, 0, HALF)[0]
                + quad(lambda x: raw(x)**2, HALF, END)[0])
    return lambda z: raw(z) / np.sqrt(norm)


def shoot(E, field, bend, points=np.array([])):
    """Integrate (u, u'/m) from the left wall; extra V = field z + bend z^2/2."""
    state, u, du = [0.0, 1.0], [], []
    for left, right, m, b in zip(edges[:-1], edges[1:], mass, band):
        inside = points[(points > left) & (points < right)]
        run = solve_ivp(
            lambda x, y: [m * y[1],
                          (b + field * x + bend * x * x / 2 - E) * y[0] / C],
            (left, right), state, method='DOP853', rtol=1e-11, atol=1e-12,
            t_eval=np.append(inside, right))
        state = run.y[:, -1]
        u.extend(run.y[0, :-1])
        du.extend(m * run.y[1, :-1])
    return state[0], np.array(u), np.array(du)


def shot_level(guess, field, bend):
    return brentq(lambda E: shoot(E, field, bend)[0], guess - 5e-4,
                  guess + 5e-4, xtol=1e-14, rtol=1e-14)


def error_terms(z, E, field=0.0, bend=0.0):
    """Contribution of every interval to the predicted E_h - E."""
    h, x = np.diff(z), (z[:-1] + z[1:]) / 2
    u, du = shoot(E, field, bend, x)[1:]
    layer = np.searchsorted(edges, x) - 1
    excess = band[layer] + field * x + bend * x**2 / 2 - E
    second = (bend * u**2 + 4 * (field + bend * x) * u * du
              + excess * (mass[layer] * excess * u**2 / C + 2 * du**2))
    return h**3 / 12 * second / np.sum(h * u**2)


exact = np.array([matched_level(False), matched_level(True)])
waves = [exact_wave(exact[0], False), exact_wave(exact[1], True)]

# The two references are independent of each other and must agree.
shot = np.array([shot_level(E, 0.0, 0.0) for E in exact])
assert np.max(np.abs(shot - exact)) < 1e-9

# Orders of convergence on the rough mesh.
energy_error, wave_error, residual = [], [], []
for n in (50, 100):
    z = rough(n)
    w, diagonal, off = assemble(z)
    energy, psi = solve(w, diagonal, off)
    energy_error.append(energy - exact)
    difference = []
    for j in range(2):
        u = waves[j](z[1:-1])
        v = psi[:, j] * np.sign(np.dot(psi[:, j] * w, u))
        difference.append(np.max(np.abs(v - u)))
    wave_error.append(difference)
    u = waves[0](z[1:-1])
    r = diagonal * u - exact[0] * w * u
    r[:-1] += off * u[1:]
    r[1:] += off * u[:-1]
    in_well = np.abs(z[1:-1]) < HALF - 1e-9
    residual.append(np.max(np.abs(r / w)[in_well]))
order_energy = np.log2(np.abs(energy_error[0] / energy_error[1]))
order_wave = np.log2(np.array(wave_error[0]) / np.array(wave_error[1]))
order_residual = np.log2(residual[0] / residual[1])
assert np.all(np.abs(order_energy - 2) < 0.1)
assert np.all(np.abs(order_wave - 2) < 0.15)
assert abs(order_residual - 1) < 0.1

# Error formula, flat and with a tilted and bent potential.
z = rough(100)
x = z[1:-1]
FIELD, BEND = 0.003, 0.002
worst_formula = 0.0
for field, bend in ((0.0, 0.0), (FIELD, BEND)):
    energy = solve(*assemble(z, field * x + bend * x**2 / 2))[0]
    for E_h in energy:
        E = shot_level(E_h, field, bend)
        terms = error_terms(z, E, field, bend)
        miss = abs(E_h - E - terms.sum()) / np.abs(terms).sum()
        worst_formula = max(worst_formula, miss)
assert worst_formula < 0.005

# Full barrier edge given to interface nodes: a first-order shift.
def barrier_edge_shift(z):
    w, diagonal, off = assemble(z)
    right_h, left_h = np.diff(z)[1:], np.diff(z)[:-1]
    changed = diagonal.copy()
    at_left = np.argmin(np.abs(z[1:-1] + HALF))
    at_right = np.argmin(np.abs(z[1:-1] - HALF))
    changed[at_left] += V0 * right_h[at_left] / 2
    changed[at_right] += V0 * left_h[at_right] / 2
    shift = solve(w, changed, off)[0][0] - solve(w, diagonal, off)[0][0]
    rule = V0 * (right_h[at_left] + left_h[at_right]) / 2 * waves[0](HALF)**2
    return shift, rule


shift, rule = barrier_edge_shift(z)
assert abs(shift / rule - 1) < 0.05

# Interfaces inside intervals, always at the same fraction of the interval.
counts = (643, 1283)
inside_error, inverse_shift = [], []
for n in counts:
    zu = np.linspace(-END, END, n + 1)
    good = solve(*assemble(zu))[0][0]
    poor = solve(*assemble(zu, average_inverse_mass=True))[0][0]
    inside_error.append(abs(good - exact[0]))
    inverse_shift.append(abs(poor - good))
scale = np.log(counts[1] / counts[0])
order_inside = np.log(inside_error[0] / inside_error[1]) / scale
order_inverse = np.log(inverse_shift[0] / inverse_shift[1]) / scale
assert abs(order_inside - 2) < 0.2
assert abs(order_inverse - 1) < 0.1

# Worked graded mesh; the unscaled matrix has the same spectrum.
growth = 1.08 ** np.arange(24)
zg = mesh(growth[::-1], np.ones(32), growth)
w, diagonal, off = assemble(zg)
energy, psi = solve(w, diagonal, off)


def unscaled(w, diagonal, off):
    K = np.diag(diagonal) + np.diag(off, 1) + np.diag(off, -1)
    return K / w[:, None]


A = unscaled(w, diagonal, off)
general = np.linalg.eigvals(A)
all_scaled = solve(w, diagonal, off, len(w))[0]
assert np.max(np.abs(general.imag)) < 1e-8
assert np.max(np.abs(np.sort(general.real) - all_scaled)) < 1e-8
averaged = np.linalg.eigvalsh((A + A.T) / 2)[:2]
B = unscaled(*assemble(rough(50)))
averaged_rough = np.linalg.eigvalsh((B + B.T) / 2)[0]
assert abs(averaged_rough - exact[0]) > 0.1

z_uniform = np.linspace(-END, END, 81)
energy_uniform = solve(*assemble(z_uniform))[0]


def split_error(z, E):
    terms = error_terms(z, E)
    well = np.abs((z[:-1] + z[1:]) / 2) < HALF
    return terms[well].sum(), terms[~well].sum()


# Poisson on the same cells: -U'' = S |psi|^2, U = 0 at the walls.
SHEET, EPS, TEMP = 5e11, 13.0, 300.0    # cm^-2, rough permittivity, K
S = sc.e * SHEET * 1e4 / (sc.epsilon_0 * EPS) * 1e-9
h = np.diff(zg)
bands = np.zeros((3, len(w)))
bands[0, 1:] = -1 / h[1:-1]
bands[1] = 1 / h[:-1] + 1 / h[1:]
bands[2, :-1] = -1 / h[1:-1]
U = solve_banded((1, 1), bands, S * w * psi[:, 0]**2)
centre = np.argmin(np.abs(zg[1:-1]))
interface = np.argmin(np.abs(zg[1:-1] + HALF))
drop = U[centre] - U[interface]
drop_exact = S * quad(lambda t: (HALF - t) * waves[0](t)**2, 0, HALF)[0]
assert abs(drop / drop_exact - 1) < 0.01
hartree = solve(*assemble(zg, U - U[centre]))[0] - energy

# Sizes of other neglected effects.
GAPS = (1.4, 1.8)                       # rough band gaps, eV
MONOLAYER = 0.28                        # rough, nm
nonparabolic = np.array([matched_level(o, gaps=GAPS) for o in (False, True)])
wider = np.array([matched_level(o, a=HALF + MONOLAYER / 2)
                  for o in (False, True)])
open_box = np.array([matched_level(o, wall=np.inf) for o in (False, True)])
kT = sc.k * TEMP / sc.e
states = M_WELL * kT / (2 * np.pi * C)


def filling(mu):
    return states * np.log1p(np.exp((mu - exact) / kT))


mu = brentq(lambda m: filling(m).sum() - SHEET * 1e-14, -0.5, 0.5)
second_share = filling(mu)[1] / filling(mu).sum()
outside = [2 * quad(lambda t: f(t)**2, HALF, END)[0] for f in waves]
in_plane = kT * (1 - M_WELL / M_BAR) * outside[0]

i = interface
print(f"hbar^2/(2 m_e) = {C:.6f} eV nm^2")
print(f"well {2*HALF:.1f} nm, barriers {WALL:.1f} nm, offset {V0:.2f} eV")
print(f"masses: well {M_WELL}, barrier {M_BAR} (free electron masses)")
print(f"graded mesh: {len(h)} intervals, {h.min():.4f} to {h.max():.4f} nm")
print(f"interface node: h left {h[i]:.5f}, h right {h[i+1]:.5f} nm")
print(f"  cell width w = {w[i]:.5f} nm")
print(f"  w of left, right neighbour = {w[i-1]:.5f}, {w[i+1]:.5f} nm")
print(f"  g left, g right = {-off[i-1]:.5f}, {-off[i]:.5f} eV nm")
band_cell = diagonal[i] + off[i-1] + off[i]
print(f"  cell mean of band edge = {band_cell/w[i]:.5f} eV")
print(f"  T diagonal = {diagonal[i]/w[i]:.5f} eV")
print(f"  T to left = {off[i-1]/np.sqrt(w[i-1]*w[i]):.5f} eV")
print(f"  T to right = {off[i]/np.sqrt(w[i]*w[i+1]):.5f} eV")
print(f"  unscaled row: {A[i,i-1]:.5f}, {A[i,i+1]:.5f} eV")
print(f"  unscaled column: {A[i-1,i]:.5f}, {A[i+1,i]:.5f} eV")
print(f"  |psi_1| mesh, exact = {abs(psi[i,0]):.5f}, "
      f"{float(waves[0](HALF)):.5f} nm^-1/2")
for j in range(2):
    print(f"level {j+1}: exact {1e3*exact[j]:.4f} meV, "
          f"graded {1e3*energy[j]:.4f}, uniform {1e3*energy_uniform[j]:.4f}")
    for name, zz, ee in (("graded", zg, energy),
                         ("uniform", z_uniform, energy_uniform)):
        a, b = split_error(zz, exact[j])
        print(f"  {name} error {1e3*(ee[j]-exact[j]):.4f} meV; formula: "
              f"well {1e3*a:.4f} + barrier {1e3*b:.4f} = {1e3*(a+b):.4f}")
print(f"averaged with transpose, graded: {1e3*averaged[0]:.3f}, "
      f"{1e3*averaged[1]:.3f} meV")
print(f"averaged with transpose, rough mesh: level 1 {averaged_rough:.3f} eV")
print(f"rough mesh orders: energy {order_energy[0]:.3f}, {order_energy[1]:.3f}")
print(f"  wavefunction {order_wave[0]:.3f}, {order_wave[1]:.3f}; "
      f"residual {order_residual:.3f}")
print(f"error formula, largest relative miss = {100*worst_formula:.3f} %")
print(f"  test field {FIELD*10:.3f} MV/cm, curvature {BEND} eV/nm^2")
gs, gr = barrier_edge_shift(zg)
print(f"full barrier edge at interface nodes: {1e3*gs:.3f} meV, "
      f"rule {1e3*gr:.3f} meV")
print(f"interface inside interval: order {order_inside:.3f}")
print(f"  shift from averaging 1/m: order {order_inverse:.3f}")
print(f"sheet density {SHEET:.1e} cm^-2, permittivity {EPS:.0f}, {TEMP:.0f} K")
print(f"potential drop centre to interface: mesh {1e3*drop:.3f} meV, "
      f"quadrature {1e3*drop_exact:.3f} meV")
print(f"largest field of this charge = {S/2*10:.4f} MV/cm")
print(f"Hartree shifts, one pass: {1e3*hartree[0]:.3f}, "
      f"{1e3*hartree[1]:.3f} meV (zero at well centre)")
print(f"nonparabolic shifts: {1e3*(nonparabolic-exact)[0]:.3f}, "
      f"{1e3*(nonparabolic-exact)[1]:.3f} meV (gaps {GAPS[0]}, {GAPS[1]} eV)")
print(f"well wider by {MONOLAYER} nm: {1e3*(wider-exact)[0]:.3f}, "
      f"{1e3*(wider-exact)[1]:.3f} meV")
print(f"hard-wall shifts, flat bands: {1e3*(exact-open_box)[0]:.1e}, "
      f"{1e3*(exact-open_box)[1]:.1e} meV")
print(f"kT = {1e3*kT:.2f} meV; share in subband 2 = {100*second_share:.2f} %")
print(f"barrier probability: {outside[0]:.4f}, {outside[1]:.4f}")
print(f"in-plane mass mismatch at kT lowers level 1 by {1e3*in_plane:.3f} meV")
print("done: every assertion held")
```

Output:

```
hbar^2/(2 m_e) = 0.038100 eV nm^2
well 8.0 nm, barriers 16.0 nm, offset 0.23 eV
masses: well 0.067, barrier 0.092 (free electron masses)
graded mesh: 80 intervals, 0.2396 to 1.4071 nm
interface node: h left 0.23965, h right 0.25000 nm
  cell width w = 0.24482 nm
  w of left, right neighbour = 0.24923, 0.25000 nm
  g left, g right = 1.72807, 2.27462 eV nm
  cell mean of band edge = 0.11257 eV
  T diagonal = 16.46185 eV
  T to left = -6.99572 eV
  T to right = -9.19415 eV
  unscaled row: -7.05844, -9.29083 eV
  unscaled column: -6.93356, -9.09846 eV
  |psi_1| mesh, exact = 0.19632, 0.19681 nm^-1/2
level 1: exact 40.8523 meV, graded 40.9602, uniform 41.1640
  graded error 0.1079 meV; formula: well 0.0018 + barrier 0.1059 = 0.1077
  uniform error 0.3117 meV; formula: well 0.0074 + barrier 0.3037 = 0.3111
level 2: exact 156.6415 meV, graded 156.6877, uniform 156.6531
  graded error 0.0462 meV; formula: well -0.0512 + barrier 0.0975 = 0.0463
  uniform error 0.0116 meV; formula: well -0.2019 + barrier 0.2165 = 0.0146
averaged with transpose, graded: 40.637, 155.249 meV
averaged with transpose, rough mesh: level 1 -11.102 eV
rough mesh orders: energy 1.998, 1.999
  wavefunction 2.059, 2.005; residual 0.985
error formula, largest relative miss = 0.004 %
  test field 0.030 MV/cm, curvature 0.002 eV/nm^2
full barrier edge at interface nodes: 2.126 meV, rule 2.227 meV
interface inside interval: order 1.984
  shift from averaging 1/m: order 0.996
sheet density 5.0e+11 cm^-2, permittivity 13, 300 K
potential drop centre to interface: mesh 7.885 meV, quadrature 7.877 meV
largest field of this charge = 0.0348 MV/cm
Hartree shifts, one pass: -2.487, -6.284 meV (zero at well centre)
nonparabolic shifts: 0.676, -6.638 meV (gaps 1.4, 1.8 eV)
well wider by 0.28 nm: -1.871, -6.481 meV
hard-wall shifts, flat bands: 1.8e-08, 1.1e-04 meV
kT = 25.85 meV; share in subband 2 = 1.59 %
barrier probability: 0.0573, 0.2684
in-plane mass mismatch at kT lowers level 1 by 0.403 meV
done: every assertion held
```
